**LO-phonon emission at twice the phonon energy**

For weak Fröhlich coupling α at zero temperature, an electron of energy E = 2ħω_LO emits its first phonon at the rate √2 ln(1+√2) αω_LO = 1.2465 αω_LO, where ω_LO is the longitudinal-optical phonon frequency. The program asserts that the golden-rule integral, with a narrow Gaussian in place of the delta function, agrees with the derived emission and absorption formulas within 0.3 % at E/ħω_LO = 1.5, 2 and 4, and that emission is negligible at 0.9. It also asserts that the decay found by diagonalizing the space of zero or one phonon agrees within 2 % at α = 0.005; the output gives 1.2417 αω_LO. For rough GaAs values, a rate computed from the dielectric loss function without using α must agree within 1 %; the output gives 4.876 × 10¹² s⁻¹ against 4.879 × 10¹² s⁻¹. Further assertions cover the parabolic limit of the band-shape estimate and the high-temperature form of the deformation-potential rate for acoustic phonons. The mean time to emission in the GaAs example is 0.205 ps and the free path is 126 nm. The output also shows that emission and absorption at 300 K together exceed the zero-temperature rate by 76 %, and that α = 2.31 for a rough polymer-resist model, where the weak-coupling result does not apply.

## Numerical check

```python
"""
Result under test: an electron of kinetic energy E = x*hbar*w in a parabolic
band, coupled weakly to LO phonons of frequency w (Frohlich constant alpha) at
zero temperature, emits a phonon with probability per unit time
    Gamma = 2*alpha*w*arcsinh(sqrt(x-1))/sqrt(x),   x > 1,
so that Gamma = sqrt(2)*ln(1+sqrt(2))*alpha*w = 1.25*alpha*w at x = 2.
Scaled units: hbar = w = 2m = 1, electron energy k^2, coupling^2 4*pi*alpha/q^2
per unit volume. k: electron wavevector, q: phonon wavevector, mu: cosine
of the angle between them, or between the initial and final electron
wavevectors where final electron states are summed. SI units are used for the
GaAs example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def emission_formula(x):
    """Emission rate divided by alpha*w."""
    return 2*np.arcsinh(np.sqrt(x - 1))/np.sqrt(x)


def absorption_formula(x):
    """Absorption rate divided by alpha*w*N, N = phonon occupation."""
    return 2*np.arcsinh(np.sqrt(x))/np.sqrt(x)


def golden_rule_integral(x, phonon_energy, width=0.02, n=1500):
    """Double integral over q and mu with a Gaussian for the delta function.
    phonon_energy = +1 for emission, -1 for absorption."""
    k = np.sqrt(x)
    q_max = 2*k + 1.5
    q = (np.arange(n) + 0.5)*q_max/n
    mu = -1 + (np.arange(n) + 0.5)*2/n
    mismatch = 2*k*q[:, None]*mu[None, :] - q[:, None]**2 - phonon_energy
    delta = np.exp(-0.5*(mismatch/width)**2)/(width*np.sqrt(2*np.pi))
    return 2*delta.sum()*(q_max/n)*(2/n)


def decay_rate_from_dynamics(alpha, x=2.0, cutoff=20.0, n=1500):
    """Diagonalize the zero- and one-phonon space; fit the decay of the
    no-phonon probability. Returns the fitted rate divided by alpha."""
    k = np.sqrt(x)
    step = cutoff/n
    final_energy = (np.arange(n) + 0.5)*step
    kf = np.sqrt(final_energy)
    mu, weight = np.polynomial.legendre.leggauss(300)
    q2 = k**2 + kf[:, None]**2 - 2*k*kf[:, None]*mu[None, :]
    angular = (weight/q2).sum(axis=1)
    # sum over final wavevectors: d^3k' = 2 pi k'^2 dk' dmu, dk' = dE'/(2k')
    strength = 4*np.pi*alpha/(2*np.pi)**3*2*np.pi*kf/2*angular
    h = np.diag(np.concatenate(([x], final_energy + 1)))
    h[0, 1:] = h[1:, 0] = np.sqrt(strength*step)
    energy, vector = np.linalg.eigh(h)
    guess = emission_formula(x)*alpha
    t = np.linspace(0.5, 2.0, 150)/guess
    amplitude = np.exp(-1j*np.outer(t, energy)) @ vector[0]**2
    slope = np.polyfit(t, np.log(np.abs(amplitude)**2), 1)[0]
    return -slope/alpha


def nonparabolic_rate(a):
    """Emission rate/(alpha*w) at x = 2 for k^2 = e(1+a*e), with the
    two-band overlap of the periodic parts of the Bloch functions."""
    e1, e2 = 2.0, 1.0
    k1, k2 = np.sqrt(e1*(1 + a*e1)), np.sqrt(e2*(1 + a*e2))

    def integrand(mu):
        top = np.sqrt((1 + a*e1)*(1 + a*e2)) + a*np.sqrt(e1*e2)*mu
        overlap = top**2/((1 + 2*a*e1)*(1 + 2*a*e2))
        return overlap/(k1**2 + k2**2 - 2*k1*k2*mu)
    return k2*(1 + 2*a*e2)*quad(integrand, -1, 1)[0]


# ---- tests in scaled units -------------------------------------------------
energies = [1.5, 2.0, 4.0]
integrals = [golden_rule_integral(x, 1) for x in energies]
for x, value in zip(energies, integrals):
    assert abs(value/emission_formula(x) - 1) < 3e-3
    assert abs(golden_rule_integral(x, -1)/absorption_formula(x) - 1) < 3e-3
below_threshold = golden_rule_integral(0.9, 1)
assert below_threshold < 1e-3
coefficient = np.sqrt(2)*np.log(1 + np.sqrt(2))
assert abs(integrals[1]/coefficient - 1) < 3e-3
assert round(coefficient, 2) == 1.25
alpha_small = 0.005
dynamic_small = decay_rate_from_dynamics(alpha_small)
# tolerance: corrections of relative order alpha and off-resonant ripples
assert abs(dynamic_small/coefficient - 1) < 0.02

# ---- GaAs example, rough typical values ------------------------------------
hbar, e, eps0, kB = const.hbar, const.e, const.epsilon_0, const.k
lo_eV, mass_ratio, eps_inf, eps_s = 0.036, 0.067, 10.9, 12.9
m = mass_ratio*const.m_e
w = lo_eV*e/hbar
E = 2*lo_eV*e


def coupling_constant(mass, omega, e_inf, e_stat):
    return (e**2/(4*np.pi*eps0*hbar)*np.sqrt(mass/(2*hbar*omega))
            * (1/e_inf - 1/e_stat))


alpha = coupling_constant(m, w, eps_inf, eps_s)
rate = coefficient*alpha*w
k = np.sqrt(2*m*E)/hbar
speed = hbar*k/m
path = speed/rate
q_unit = np.sqrt(2*m*w/hbar)
q_low, q_high = (np.sqrt(2) - 1)*q_unit, (np.sqrt(2) + 1)*q_unit

# rate from the dielectric loss function of a slightly damped oscillator
w_to = w*np.sqrt(eps_inf/eps_s)
damping = 0.002*w_to
n_grid = 400000
dw = E/hbar/n_grid
wg = (np.arange(n_grid) + 0.5)*dw
eps = eps_inf + (eps_s - eps_inf)*w_to**2/(w_to**2 - wg**2 - 1j*damping*wg)
root = np.sqrt(k**2 - 2*m*wg/hbar)
loss = (-1/eps).imag
rate_loss = (e**2*m/(2*np.pi**2*eps0*hbar**2*k)
             * np.sum(loss*np.log((k + root)/(k - root)))*dw)
# tolerance: the finite damping leaves some weight off the peak
assert abs(rate_loss/rate - 1) < 0.01

# ---- size of neglected effects ---------------------------------------------
T = 300.0
N = 1/np.expm1(hbar*w/(kB*T))
emission_300 = rate*(1 + N)
absorption_300 = absorption_formula(2.0)*alpha*w*N

gap_eV = 1.42
a_per_eV = (1 - mass_ratio)**2/gap_eV
assert abs(nonparabolic_rate(1e-7)/coefficient - 1) < 1e-5
nonparabolic_change = nonparabolic_rate(a_per_eV*lo_eV)/coefficient - 1

D_eV, density, sound = 8.0, 5320.0, 5200.0


def acoustic_rate(temp):
    """Golden rule for deformation-potential scattering, both processes."""
    pref = (D_eV*e)**2*m/(4*np.pi*density*sound*hbar**2*k)
    ks = m*sound/hbar

    def occupation(q):
        return 0.0 if temp == 0 else 1/np.expm1(hbar*sound*q/(kB*temp))
    top_e, top_a = 2*(k - ks), 2*(k + ks)
    emit = quad(lambda s: s**2*(occupation(s*top_e) + 1), 0, 1)[0]*top_e**3
    absorb = quad(lambda s: s**2*occupation(s*top_a), 0, 1)[0]*top_a**3
    return pref*(emit + absorb)


acoustic_0, acoustic_300 = acoustic_rate(0), acoustic_rate(T)
equipartition = ((D_eV*e)**2*kB*T*m**1.5*np.sqrt(2*E)
                 / (np.pi*hbar**4*density*sound**2))
assert abs(acoustic_300/equipartition - 1) < 0.02

doping = 1e22
Nc = 2*(m*kB*T/(2*np.pi*hbar**2))**1.5
final_occupation = doping/Nc*np.exp(-hbar*w/(kB*T))
plasmon_eV = hbar*np.sqrt(doping*e**2/(eps0*eps_inf*m))/e
field = lo_eV/path
dynamic_example = decay_rate_from_dynamics(alpha)

resist_lo, resist_inf, resist_s = 0.10, 2.2, 3.9
alpha_resist = coupling_constant(const.m_e, resist_lo*e/hbar,
                                 resist_inf, resist_s)

# ---- output ----------------------------------------------------------------
print("SCALED RESULT (rates in units of alpha*w_LO)")
print(f"sqrt(2)*ln(1+sqrt(2)) = {coefficient:.4f}")
for x, value in zip(energies, integrals):
    print(f"E/hw = {x}: formula {emission_formula(x):.4f}, "
          f"integral {value:.4f}")
print(f"E/hw = 0.9: integral {below_threshold:.1e}")
print(f"E/hw = 1: formula {emission_formula(1.0):.4f}")
print(f"decay from dynamics, alpha = {alpha_small}: {dynamic_small:.4f}")
print("GaAs INPUTS (rough typical values)")
print(f"LO phonon energy {lo_eV*1e3:.0f} meV, electron energy "
      f"{E/e*1e3:.0f} meV")
print(f"mass {mass_ratio} m_e, eps_inf {eps_inf}, eps_static {eps_s}")
print("GaAs RESULTS AT 0 K")
print(f"alpha = {alpha:.4f}")
print(f"w_LO = {w:.3e} rad/s")
print(f"emission rate = {rate:.3e} 1/s")
print(f"rate from loss function = {rate_loss:.3e} 1/s")
print(f"mean time to emission = {1e12/rate:.3f} ps")
print(f"speed = {speed*100:.3e} cm/s")
print(f"free path = {path*1e9:.0f} nm")
print(f"phonon wavevectors {q_low*1e-9:.3f} to {q_high*1e-9:.3f} 1/nm")
print("NEGLECTED EFFECTS, SAME ELECTRON")
print(f"phonon occupation at 300 K = {N:.3f}")
print(f"emission rate at 300 K = {emission_300:.3e} 1/s")
print(f"absorption rate at 300 K = {absorption_300:.3e} 1/s")
print(f"band gap input {gap_eV} eV, nonparabolicity {a_per_eV:.3f} 1/eV")
print(f"rate change by nonparabolicity = {100*nonparabolic_change:.1f} %")
print(f"acoustic inputs: {D_eV} eV, {density/1000:.2f} g/cm3, "
      f"{sound*100:.1e} cm/s")
print(f"deformation-potential acoustic rate at 0 K = {acoustic_0:.2e} 1/s")
print(f"deformation-potential acoustic rate at 300 K = {acoustic_300:.2e} 1/s")
print(f"doping input = {doping*1e-6:.0e} 1/cm3")
print(f"final-state occupation at 300 K = {final_occupation:.4f}")
print(f"plasmon energy = {plasmon_eV*1e3:.1f} meV")
print(f"field giving one phonon energy per path = {field*1e-8:.4f} MV/cm")
print(f"level width hbar*rate = {hbar*rate/e*1e3:.2f} meV")
print(f"one-phonon dynamics at GaAs alpha: {dynamic_example:.4f} alpha*w_LO")
print(f"departure of this truncated model from golden rule = "
      f"{100*(dynamic_example/coefficient - 1):.1f} %")
print("POLYMER RESIST, ROUGH MODEL VALUES")
print(f"phonon {resist_lo*1e3:.0f} meV, mass 1 m_e, eps_inf {resist_inf}, "
      f"eps_static {resist_s}")
print(f"alpha = {alpha_resist:.2f}")
print("checks complete")
```

Printed output:

```
SCALED RESULT (rates in units of alpha*w_LO)
sqrt(2)*ln(1+sqrt(2)) = 1.2465
E/hw = 1.5: formula 1.0753, integral 1.0753
E/hw = 2.0: formula 1.2465, integral 1.2466
E/hw = 4.0: formula 1.3170, integral 1.3171
E/hw = 0.9: integral 3.4e-08
E/hw = 1: formula 0.0000
decay from dynamics, alpha = 0.005: 1.2417
GaAs INPUTS (rough typical values)
LO phonon energy 36 meV, electron energy 72 meV
mass 0.067 m_e, eps_inf 10.9, eps_static 12.9
GaAs RESULTS AT 0 K
alpha = 0.0716
w_LO = 5.469e+13 rad/s
emission rate = 4.879e+12 1/s
rate from loss function = 4.876e+12 1/s
mean time to emission = 0.205 ps
speed = 6.148e+07 cm/s
free path = 126 nm
phonon wavevectors 0.104 to 0.607 1/nm
NEGLECTED EFFECTS, SAME ELECTRON
phonon occupation at 300 K = 0.331
emission rate at 300 K = 6.492e+12 1/s
absorption rate at 300 K = 2.098e+12 1/s
band gap input 1.42 eV, nonparabolicity 0.613 1/eV
rate change by nonparabolicity = -2.8 %
acoustic inputs: 8.0 eV, 5.32 g/cm3, 5.2e+05 cm/s
deformation-potential acoustic rate at 0 K = 8.54e+09 1/s
deformation-potential acoustic rate at 300 K = 2.79e+11 1/s
doping input = 1e+16 1/cm3
final-state occupation at 300 K = 0.0057
plasmon energy = 4.3 meV
field giving one phonon energy per path = 0.0029 MV/cm
level width hbar*rate = 3.21 meV
one-phonon dynamics at GaAs alpha: 1.1795 alpha*w_LO
departure of this truncated model from golden rule = -5.4 %
POLYMER RESIST, ROUGH MODEL VALUES
phonon 100 meV, mass 1 m_e, eps_inf 2.2, eps_static 3.9
alpha = 2.31
checks complete
```
